Choosing the regularisation weight when inverting multi-exponential NMR decays

Take a spin-echo decay of 8000 echoes with a signal-to-noise ratio of 1000 per echo. There are two non-negative distributions of relaxation times that differ by 76 % of the norm of their mean, yet whose decays differ, over all echoes together, by 0.24 of the noise standard deviation. No inversion can tell them apart. A user who does not know this limit may lower the regularisation weight α in search of detail, and will obtain detail made of noise; refining the grid at fixed α adds nothing once the grid is fine enough. This guide derives how much a decay can reveal, and from that how to set α.

**Model and conventions**

Echoes are recorded at t_n = nτ, n = 1…N. The relaxation times T_j lie on a grid in x = ln T with step h, between Tmin and Tmax. With p(x) the density of signal in ln T,

d_n = Σ_j K_nj f_j + e_n, K_nj = √h exp(−t_n/T_j), f_j = √h p(x_j).

The two factors √h multiply to the quadrature weight h, and ‖f‖² approximates ∫p²dx, so neither side depends on the grid once it is fine enough. The initial signal is 1. The noise e_n is independent from echo to echo, with standard deviation ε, and S = 1/ε.

Write K = Σ_k σ_k u_k v_kᵀ, with singular values in falling order, and c_k = v_k·f. Since u_k is a unit vector,

u_k·d = σ_k c_k + η_k, with η_k of standard deviation ε.

If ‖f‖ ≤ F, then |c_k| ≤ F, and component k can rise above the noise only if σ_k F ≥ ε. A "component" here is a linear combination of the whole distribution, not one exponential. An exponential has two parameters, an amplitude and a time, so as a rule of counting (not a theorem) n components support about n/2 free exponentials.

**Why the singular values fall exponentially**

Let z_j = exp(−τ/T_j). Summing the geometric series,

(KᵀK)_jl = h Σ_{n=1..N} (z_j z_l)ⁿ = G_jl − z_jᴺ G_jl z_lᴺ, G_jl = h z_j z_l/(1 − z_j z_l).

G belongs to an infinite train. The subtracted matrix is positive semidefinite because G is, so xᵀKᵀKx ≤ xᵀGx for every x. By the min–max principle each singular value of the finite train is at most that of the infinite one.

Now put w = (1−z)/(1+z) = tanh(τ/2T), so z = (1−w)/(1+w) and

1 − zz′ = [(1+w)(1+w′) − (1−w)(1−w′)]/[(1+w)(1+w′)] = 2(w+w′)/[(1+w)(1+w′)].

Hence G_jl = g_j g_l/(w_j+w_l), with g_j = √(h/2) z_j(1+w_j). Let w range over [a, b]. Choose k numbers p_i in this interval and define

M(w) = Π(w−p_i), L(w) = Π(w+p_i), r(w) = M(w)/L(w).

With R the diagonal matrix of the r(w_j),

(G − RGR)_jl = g_j g_l [L(w_j)L(w_l) − M(w_j)M(w_l)]/[(w_j+w_l) L(w_j)L(w_l)].

At w_j = −w_l we have L(−w_l) = (−1)ᵏM(w_l) and M(−w_l) = (−1)ᵏL(w_l), so the square bracket in the numerator vanishes. It is therefore divisible by w_j+w_l, and the quotient is a polynomial in w_j of degree at most k−1. It is a sum of at most k products of a function of w_j and a function of w_l, so G − RGR has rank at most k.

For x in the null space of G − RGR,

xᵀGx = (Rx)ᵀG(Rx) ≤ λ₁(G) max r² ‖x‖².

This null space has codimension at most k, so min–max gives λ_{k+1}(G) ≤ λ₁(G) max r². Taking square roots,

σ_{k+1} ≤ σ₁ max|r|,

with σ₁ the largest singular value of the infinite train.

**Choosing the p_i**

Use Jacobi functions of modulus κ, κ² = 1 − a²/b². Let 𝐊 be the complete elliptic integral of modulus κ, and 𝐊′ that of modulus a/b. As u runs from 0 to 𝐊, w = b dn u runs from b to a. Take

p_i = b dn u_i, u_i = (2i−1)𝐊/(2k), i = 1…k.

With A = (u+u_i)/2 and B = (u−u_i)/2, the addition theorem is

dn(A±B) = (dnA dnB ∓ κ² snA cnA snB cnB)/(1 − κ² sn²A sn²B).

Since A+B = u and A−B = u_i, the difference of the two cases divided by their sum is

(w−p_i)/(w+p_i) = −φ(A)φ(B), φ(A) = κ snA cnA/dnA = κ snA sn(A+𝐊).

Thus |r| is a product of |φ| at the 2k points u/2 ± u_i/2. They are spaced by 𝐊/2k and cover one period 𝐊 of |φ|.

Let q = exp(−π𝐊′/𝐊) and ζ = πA/2𝐊. The product formula for sn is

√κ snA = 2q^(1/4) sinζ Π_{n≥1} (1 − 2q^(2n)cos2ζ + q^(4n))/(1 − 2q^(2n−1)cos2ζ + q^(4n−2)).

Shifting A by 𝐊 turns sinζ into cosζ and reverses the sign of cos2ζ. For any X,

(1 − 2Xcos2ζ + X²)(1 + 2Xcos2ζ + X²) = 1 − 2X²cos4ζ + X⁴.

Therefore, with θ = 2ζ,

φ = 2q^(1/2) sinθ Π_{n≥1} (1 − 2q^(4n)cos2θ + q^(8n))/(1 − 2q^(4n−2)cos2θ + q^(8n−4)).

The 2k values θ_m are spaced by π/2k. Two elementary products over such points are

|Π_m 2 sinθ_m| = 2|sinΘ|, Π_m (1 − 2Xcos2θ_m + X²) = 1 − 2X^(2k)cos2Θ + X^(4k), Θ = 2kθ₁.

The second holds because each factor is |1 − X exp(2iθ_m)|² and the numbers exp(2iθ_m) are equally spaced on the unit circle; the first is its case X = 1, after a square root. With Q = q^(4k),

|r| = 2qᵏ|sinΘ| Π_{n≥1} (1 − 2Q^(2n)cos2Θ + Q^(4n))/(1 − 2Q^(2n−1)cos2Θ + Q^(4n−2)).

Since qᵏ = Q^(1/4), this is again the product for |sn| times the root of its modulus, now with nome Q. It is largest where |sn| = 1, at |sinΘ| = 1:

max|r| = 2qᵏ Π_{n≥1} [(1+Q^(2n))/(1+Q^(2n−1))]² < 2qᵏ.

The result is

σ_{k+1} ≤ 2σ₁qᵏ,

for every train length and every grid inside the chosen range of T.

**What the bound says about an experiment**

A component k+1 above the noise needs 2σ₁qᵏFS ≥ 1. The number n of such components therefore obeys

n ≤ 1 + ln(2σ₁FS)/ln(1/q).

The ceiling rises by ln10/ln(1/q) per decade of S. Two limits show what controls it.

For a wide range, b/a ≫ 1, 𝐊′ → π/2 and 𝐊 → ln(4b/a), so

ln(1/q) ≈ π²/[2 ln(4b/a)], gain per decade ≈ (2 ln10/π²) ln(4b/a).

The gain grows only with the logarithm of the range. When τ ≪ Tmin, w ≈ τ/2T and b/a ≈ Tmax/Tmin. When τ is not small, tanh saturates and b/a is smaller: fast components have decayed before they are sampled.

For a narrow range, κ → 0, 𝐊 → π/2 and 𝐊′ → ln(4/κ), so q → κ²/16 ≈ (b−a)/(8b). The gain per decade then tends to zero. A narrow band of relaxation times yields little beyond its weight and mean.

The prefactor helps little. Because 1/(exp(2τ/T) − 1) ≤ T/2τ, the trace of G is at most about ∫(T/2τ)dx ≈ Tmax/2τ, and σ₁ is at most about √(Tmax/2τ). Denser echoes at fixed ε thus enter only through a logarithm.

**From the limit to α**

Tikhonov regularisation minimises ‖Kf−d‖² + α‖f‖². Without a sign constraint, the estimate of c_k is

ĉ_k = σ_k(u_k·d)/(σ_k²+α) = σ_k²c_k/(σ_k²+α) + σ_kη_k/(σ_k²+α).

Its bias is −αc_k/(σ_k²+α), so the mean square error is

E = (α²c_k² + σ_k²ε²)/(σ_k²+α)².

Differentiating,

dE/dα = 2[αc_k²(σ_k²+α) − α²c_k² − σ_k²ε²]/(σ_k²+α)³ = 2σ_k²(αc_k² − ε²)/(σ_k²+α)³.

The minimum is at α = ε²/c_k², whatever σ_k is. Setting |c_k| to its largest possible value F gives the lower end of the sensible range,

α = (ε/F)².

If the norm is instead shared evenly by n components, c_k² = F²/n and α = n(ε/F)². The upper value is not a bound: a component with c_k² < F²/n is best estimated with a still larger α. The range is derived for the unconstrained problem; with positivity it is a starting point.

F follows from the expected peak width. A Gaussian peak in ln T of weight A and standard deviation s has ∫p²dx = A²/(2√π s). Narrower expected peaks mean larger F and smaller α.

**Adding positivity**

With f ≥ 0, half the gradient of the functional is Kᵀ(Kf−d) + αf. At the minimum it is zero where f_j > 0 and non-negative where f_j = 0. Define y = (d−Kf)/α, so that this gradient becomes α(f − Kᵀy). Then f_j = (Kᵀy)_j where f_j > 0, and (Kᵀy)_j ≤ 0 elsewhere. Together,

f = max(0, Kᵀy), Kf + αy = d.

The second equation is the stationarity condition of

χ(y) = ½‖max(0, Kᵀy)‖² + ½α‖y‖² − y·d.

This function is strictly convex, so the solution is unique. Let K₊ hold the columns with (Kᵀy)_j > 0. The Newton step Δ solves

(K₊K₊ᵀ + α)Δ = −(Kf + αy − d), with f = max(0, Kᵀy),

followed by a line search along Δ. It is repeated until the right-hand side is negligible. Replacing K by the rows σ_k v_kᵀ and d by the numbers u_k·d first reduces the problem to a few tens of equations; the discarded part of d only adds a constant to the functional, apart from components with negligible σ_k.

Positivity does not raise the local number of degrees of freedom. While the support stays fixed, the fit is linear in the data, and the trace of its response is

ν₊ = tr[K₊K₊ᵀ(K₊K₊ᵀ+α)⁻¹] = Σ s_i²/(s_i²+α),

with s_i the singular values of K₊. Removing columns subtracts a positive semidefinite matrix from KKᵀ, so s_i ≤ σ_i. As s²/(s²+α) increases with s, ν₊ ≤ ν = Σσ_k²/(σ_k²+α).

Nor does positivity remove the ambiguity of a broad distribution. If f₀ is strictly positive, f₀ ± δv_k are both non-negative for δ = min_j f₀_j/|v_kj|, and their data differ by 2δσ_k in norm. This is how the pair in the opening paragraph is built: f₀ is flat and v_k is component 17.

**A worked case**

Take τ = 1 ms, N = 8000 and T from 2 to 2000 ms on 121 points. Then b/a = 980, 𝐊 = 8.274 and 𝐊′ = 1.571, so ln(1/q) = π × 1.571/8.274 = 0.5965. The ceiling rises by 2.303/0.5965 = 3.86 components per decade of S.

With σ₁ = 29.955, F = 1 and S = 1000, the ceiling is 1 + ln(59 910)/0.5965 = 19.4. The actual count is 16. For the infinite train, ln σ_k falls by 0.593 per component between components 9 and 21, so the exponential rate is nearly attained there and is not an artefact of a loose bound. The finite train falls faster: from component 11 to 21 the drop is ln(3.578×10⁻²/6.274×10⁻⁵)/10 = 0.635 per component. The two matrices differ only in the missing tail, which therefore costs weak components although it leaves σ₁ almost unchanged. From S = 10² to 10⁶ the count rises from 13 to 27, or 14/4 = 3.5 per decade.

The simulated distribution has peaks at 30 and 300 ms, with weights 0.4 and 0.6 and s = 0.2. Its norm is √[(0.16+0.36)/(2√π × 0.2)] = 0.86, so F = 1 is a fair choice and α = 10⁻⁶. For one noise realisation, the non-negative inversion returns mean times of 29.7 and 299.5 ms and weights of 0.3995 and 0.6010. The error of the distribution itself, relative to its norm, is still 51 %. At this α weights and means are well determined; peak shapes are not. Without positivity the error is 94 %, and the solution contains a negative area of 0.64 against a total signal of 1. Both errors belong to the lower end of the range of α. There the noise term of E is F²X/(1+X)² with X = σ_k²/α, whose integral over ln X is 1; with ln σ_k² spaced by about 2 × 0.635 = 1.27, the terms sum to about F²/1.27 = 0.79F², a root-mean-square error of 0.89 against a norm of 0.86. The unconstrained 94 % thus reflects the choice of α, and the comparison was not repeated at larger α.

The degrees of freedom are ν = 16.2 without the constraint, close to the count of 16 because the filter passes one half at σ_kF = ε. With it, ν₊ = 8.6, and a finite-difference test of the fit's response gives the same value.

The residual is 0.987 of the noise. Its chance scatter is about 1/√(2N) = 0.008, so this is 1.7 standard deviations low and unremarkable. Eight extra degrees of freedom would lower the sum of squares by about 8/8000 = 0.1 %, whereas its scatter is √(2/8000) = 1.6 %. A residual at the noise level therefore excludes gross over-smoothing but cannot reveal that α is too small.

Two equal exponentials centred at 63 ms behave differently from a broad distribution. Call them separated when f at the centre is below half the lower of the two maxima. For noise-free data with α = 1/S², the smallest separated ratio of times is 2.19, 1.59 and 1.33 for S = 10², 10³ and 10⁴. The logarithm of the ratio falls from 0.78 to 0.29, a factor of 2.7, while the component count rises only from 13 to 20. The linear count thus does not predict this resolution. A plausible reason, offered as a conjecture, is that positivity is a strong constraint when most of the distribution is zero. Real noise can be expected to make these ratios worse.

**Guidance**

Measure ε from the signal-free tail or from repeated scans, scale the initial signal to 1, and estimate F from the narrowest peak you have reason to expect. Start at α = (ε/F)² and repeat the inversion with α up to n times larger, n being the number of σ_k above ε/F. Trust features that survive, and report weights and mean times before shapes.

Refine the grid until the result stops changing, and no further: the bound does not depend on the grid. A tenfold rise of S, which by averaging independent scans takes a hundred times as many, lifts the ceiling by ln10/ln(1/q) components; for the range of the worked case this is 3.86 and the counted gain was 3.5, and for a narrower range the ceiling rises by less.

Choose the range of T to contain all the signal. A constant offset in the data is an exponential with infinite T and lies outside the model, so remove it or fit it separately. Correlated noise must be whitened first, since otherwise η_k does not have the same variance for every k. If amplitudes can be negative, the positivity constraint is wrong and must be dropped. The bound as derived is for equally spaced echoes; another sampling scheme needs its own singular values, which can be computed directly and compared with ε/F in the same way. The numerical output below lists the values used here.

Computed values

The listing is left out here. The program's output:

```
echo spacing 1.0 ms, echoes 8000, last echo 8000 ms
T range 2 to 2000 ms, grid points 121, step in ln T 0.05756
range of w: a = 2.500000e-04, b = 0.244919, b/a = 979.67
elliptic integrals K = 8.27352, K' = 1.57080
q = 0.55076, wide-range formula = 0.55076
ln(1/q) = 0.5965, computed decay rate of ln sigma (infinite train) = 0.5932
largest singular value: infinite train 29.955, finite train 29.954
k = 1: max|r| = 9.3808e-01, 2 q^k = 1.1015e+00
k = 5: max|r| = 1.0135e-01, 2 q^k = 1.0135e-01
k = 10: max|r| = 5.1363e-03, 2 q^k = 5.1363e-03
k = 15: max|r| = 2.6029e-04, 2 q^k = 2.6029e-04
singular value no. 1: 2.995e+01, bound 5.991e+01
singular value no. 6: 7.031e-01, bound 3.036e+00
singular value no. 11: 3.578e-02, bound 1.539e-01
singular value no. 16: 1.597e-03, bound 7.797e-03
singular value no. 21: 6.274e-05, bound 3.951e-04
singular value no. 26: 2.209e-06, bound 2.002e-05
ceiling growth per SNR decade ln10/ln(1/q) = 3.860
SNR 1e+02: components above noise 13, ceiling 15.58
SNR 1e+03: components above noise 16, ceiling 19.44
SNR 1e+04: components above noise 20, ceiling 23.30
SNR 1e+05: components above noise 23, ceiling 27.16
SNR 1e+06: components above noise 27, ceiling 31.02
counted gain per SNR decade (mean of 4 decades) = 3.50
example: SNR 1000, alpha = 1.0e-06, peak width in ln T 0.2
norm of true distribution = 0.856
singular components kept in compression = 35
peak at 30 ms, weight 0.4: recovered mean 29.73 ms, weight 0.3995
peak at 300 ms, weight 0.6: recovered mean 299.47 ms, weight 0.6010
rms residual / noise = 0.9865
relative error of distribution: non-negative 0.507, unconstrained 0.943
negative area of unconstrained solution = 0.6414
grid points in support of non-negative solution = 25
degrees of freedom: unconstrained 16.227, non-negative 8.604, by differences 8.604
hidden mode no. 17: relative change of distribution 0.758, change of data / noise 0.244
centre of the exponential pair = 63.25 ms
SNR 1e+02: smallest separated ratio of T = 2.19
SNR 1e+03: smallest separated ratio of T = 1.59
SNR 1e+04: smallest separated ratio of T = 1.33
all tests passed
```
